# Choosing finite-difference steps for Raman tensors from forces or polarizabilities

In a Hartree-Fock calculation on the linear molecule SiO\(_2\), one element of the Raman tensor was obtained by applying a weak electric field and differencing the force on an oxygen atom. With a field of 0.0157 a.u. the root-mean-square (rms) error was 0.010 bohr\(^2\), on a value of 16.76 bohr\(^2\). Halving the field raised the error to 0.021 bohr\(^2\). Doubling it raised the error to 0.022 bohr\(^2\). Why is a smaller field no better, and how can the right one be found in advance?

The setting in question is the finite-difference step: the field strength and, in one of the two methods below, the atomic displacement. Hartree atomic units are used throughout.

## What is being differentiated

Take an isolated neutral molecule with clamped nuclei in a static uniform field \(\mathbf E\). Let \(u\) be one Cartesian coordinate of one nucleus, and \(W(u,\mathbf E)\) the self-consistent energy. Define

\[
\mu_i=-\frac{\partial W}{\partial E_i},\qquad
\alpha_{ij}=\frac{\partial \mu_i}{\partial E_j},\qquad
f=-\frac{\partial W}{\partial u}.
\]

These are the dipole, the polarizability and the force. The Raman tensor of the coordinate \(u\) is \(\partial\alpha_{ij}/\partial u\) at zero field, in bohr\(^2\). The tensor of a vibration is the sum of these atomic tensors, weighted by the mode's displacements.

If \(W\) has continuous third derivatives, their order does not matter:

\[
\frac{\partial\alpha_{ij}}{\partial u}
=-\frac{\partial^3W}{\partial u\,\partial E_i\,\partial E_j}
=\frac{\partial^2 f}{\partial E_i\,\partial E_j}.
\]

One can therefore differentiate polarizabilities along a displacement, or differentiate forces twice in the field. The physical content is simple. The induced dipole contributes \(-\tfrac12\alpha E^2\) to the energy, hence \(+\tfrac12(\partial\alpha/\partial u)E^2\) to the force: this part pushes the nuclei towards geometries of larger polarizability.

Smoothness holds near an isolated, non-degenerate self-consistent minimum. It fails where the solution jumps to another state.

## Why the computed force must be complete

The proof needs the program's dipole and force to be true derivatives of \(W\). For a closed shell with real occupied orbitals \(C\) in a basis with overlap matrix \(S\), write \(D=2CC^T\) and

\[
W=\mathrm{Tr}\,Dh+\tfrac12\mathrm{Tr}\,D\,G(D)+V_{nn}-\mathbf E\cdot\sum_A Z_A\mathbf R_A,
\qquad h=h_0+\mathbf E\cdot\mathbf r .
\]

Here \(h_0\) is the field-free one-electron matrix, \(G\) the Coulomb and exchange matrix, linear in \(D\), and \(V_{nn}\) the nuclear repulsion. The field terms have opposite signs because electrons have charge \(-1\).

When a parameter changes, \(W\) changes explicitly and through \(D\). Since \(\mathrm{Tr}\,D_1G(D_2)=\mathrm{Tr}\,D_2G(D_1)\), the second part is \(\mathrm{Tr}\,\mathcal F\,dD\), with Fock matrix \(\mathcal F=h+G(D)\). At self-consistency \(\mathcal FC=SC\varepsilon\), with \(\varepsilon\) symmetric, so

\[
\mathrm{Tr}\,\mathcal F\,dD=4\,\mathrm{Tr}\,C^T\mathcal F\,dC
=4\,\mathrm{Tr}\,\varepsilon\,C^TS\,dC .
\]

Differentiating the orthonormality condition \(C^TSC=1\) gives \(dC^TSC+C^TS\,dC=-C^TdS\,C\). The two terms on the left have equal traces with the symmetric \(\varepsilon\), hence

\[
\mathrm{Tr}\,\mathcal F\,dD=-2\,\mathrm{Tr}\,\varepsilon\,C^TdS\,C=-\mathrm{Tr}\,Q\,dS,
\qquad Q=2C\varepsilon C^T=\tfrac12D\mathcal FD .
\]

The last equality follows from \(D\mathcal FD=4C(C^T\mathcal FC)C^T\) and \(C^T\mathcal FC=\varepsilon\).

A field does not change \(S\), so the dipole is \(\boldsymbol\mu=\sum_AZ_A\mathbf R_A-\mathrm{Tr}\,D\mathbf r\). A displacement carries the atom's basis functions along. With primes for derivatives of the integrals at fixed \(D\),

\[
f=-\Big[\mathrm{Tr}\,Dh'+\tfrac12\mathrm{Tr}\,D\,G'(D)-\mathrm{Tr}\,QS'+V_{nn}'
-\mathbf E\cdot\Big(\sum_A Z_A\mathbf R_A\Big)'\Big].
\]

Note that \(h'\) contains \(\mathbf E\cdot\mathbf r'\), because the dipole integrals move with the basis. A force that lacks this term or the overlap term is not \(-\partial W/\partial u\), and the proof does not cover it. The same caution applies to methods whose reported dipole is not an energy derivative.

## The two routes and their cost

**Force route.** For a field along one axis,

\[
P_f(E)=\frac{f(E)-2f(0)+f(-E)}{E^2}.
\]

For an off-diagonal element, apply the field along \(\mathbf n=(\mathbf e_i+\mathbf e_j)/\sqrt2\). The second derivative along \(\mathbf n\) is \(\tfrac12(f_{ii}+f_{jj})+f_{ij}\), where subscripts denote field derivatives. Subtracting half the sum of the two axial results leaves \(f_{ij}\). Three axes and three diagonals, each with both signs, plus one zero-field run make 13 runs. Each run gives the forces on all atoms, so 13 runs suffice for the full tensor of every atom.

**Dipole route.** Here the polarizability comes from dipoles in a field, at two displaced geometries:

\[
P_\mu(h,E)=\frac{\mu(h,E)-\mu(h,-E)-\mu(-h,E)+\mu(-h,-E)}{4hE}.
\]

Displacing every coordinate in turn, \(N\) atoms give \(3N\) coordinates, two displacements, three field directions and two signs: \(36N\) runs, or 108 for three atoms. A rigid translation leaves \(\alpha\) unchanged, so the atomic tensors sum to zero and one atom can be skipped; rotations and point symmetry save more, but for a general molecule the count still grows in proportion to \(N\). If the program has analytic linear response, no field step is needed and \(6N\) displaced geometries remain.

## Error from steps that are too large

Let \(\alpha'\) be the wanted derivative, for a field and dipole along the same axis. Let \(\gamma=\partial^3\mu/\partial E^3\) and \(\gamma'=\partial\gamma/\partial u\). The exchange of derivatives used above also gives \(\partial^4f/\partial E^4=\gamma'\), so

\[
f(E)=f(0)+f_1E+\tfrac12\alpha'E^2+\tfrac16f_3E^3+\tfrac1{24}\gamma'E^4+\dots
\]

Adding \(f(E)\) and \(f(-E)\) removes the odd terms and doubles the even ones:

\[
P_f(E)=\alpha'+\frac{\gamma'E^2}{12}+\dots
\]

For the dipole route, the field difference at fixed \(u\) gives \([\mu(E)-\mu(-E)]/2E=\alpha+\gamma E^2/6+\dots\). The central difference in \(u\) turns \(\alpha\) into \(\alpha'+\alpha'''h^2/6\) and \(\gamma\) into \(\gamma'\), at leading order:

\[
P_\mu(h,E)=\alpha'+\frac{\alpha'''h^2}{6}+\frac{\gamma'E^2}{6}+\dots
\]

At equal field, the dipole route has twice the leading field error of the force route, plus a displacement error.

## Error from steps that are too small

A self-consistent calculation stops when a residual falls below a threshold, leaving a small orbital error \(\delta\). The energy is stationary, so its error is of order \(\delta^2\). The dipole and force expressions are not stationary in the orbitals, so their errors are in general of order \(\delta\). In the example, halving a small orbital error divided the energy error by 4.00 and the force error by 1.97. An energy that looks converged is therefore no guarantee of a converged force.

Suppose separate runs have independent errors with standard deviations \(\sigma_f\) and \(\sigma_\mu\). An offset common to all runs cancels, because the coefficients in each difference formula sum to zero. Variances add with squared coefficients, giving \((1+4+1)\sigma_f^2\) for the force numerator and \(4\sigma_\mu^2\) for the dipole numerator. The noise in the results is

\[
\frac{\sqrt6\,\sigma_f}{E^2}\quad\text{(force route)},\qquad
\frac{2\sigma_\mu}{4hE}=\frac{\sigma_\mu}{2hE}\quad\text{(dipole route)}.
\]

## The best field for the force route

Noise of zero mean adds in square to the truncation error. With \(a=|\gamma'|/12\), \(b=\sqrt6\,\sigma_f\) and \(x=E^2\), the mean-square error is \(a^2x^2+b^2/x^2\). Its derivative, \(2a^2x-2b^2/x^3\), vanishes at \(x^2=b/a\):

\[
E_*=\left(\frac{12\sqrt6\,\sigma_f}{|\gamma'|}\right)^{1/4}.
\]

There both terms equal \(ab\), so the rms error is

\[
\sqrt{2ab}=\sqrt{\frac{\sigma_f|\gamma'|}{\sqrt6}} .
\]

For a field \(sE_*\) the mean-square error is \(ab(s^4+s^{-4})\), so the rms error grows by the factor \(\sqrt{(s^4+s^{-4})/2}\). This is 1.13 at \(s=1.2\) and 2.8 at \(s=2\) or \(s=\tfrac12\). The fourth root is forgiving: a tenfold error in \(\sigma_f\) or \(\gamma'\) shifts the field by a factor 1.8 and raises the error by a factor 2.2.

If \(\gamma'\) vanishes or is very small, the next term of the expansion sets the limit and this formula does not apply.

## The best pair of steps for the dipole route

Let \(A=|\alpha'''|/6\) and \(B=|\gamma'|/6\), both nonzero. The two truncation errors may have opposite signs, but a cancellation should not be relied on, so their magnitudes are added. The quantity to minimize is

\[
(Ah^2+BE^2)^2+\frac{\sigma_\mu^2}{4h^2E^2}.
\]

Put \(p=Ah^2\) and \(q=BE^2\). The noise term becomes \(\sigma_\mu^2AB/(4pq)\), which depends on the product \(pq\) alone. At fixed product, \(p+q\) is smallest when \(p=q=t\). What remains is \(4t^2+\sigma_\mu^2AB/(4t^2)\). Its derivative with respect to \(t^2\) vanishes at \(t^2=\sigma_\mu\sqrt{AB}/4\), hence

\[
Ah_*^2=BE_*^2=\tfrac12\left(\sigma_\mu\sqrt{AB}\right)^{1/2},
\qquad
\text{rms error}=\left(2\sigma_\mu\sqrt{AB}\right)^{1/2}.
\]

Both terms equal \(\sigma_\mu\sqrt{AB}\) at this point, which gives the stated error. The two steps must be chosen together: reducing one alone amplifies the noise.

In both routes the best error scales as the square root of the noise. A hundredfold reduction in noise gains one decimal digit, provided the steps are reduced by \(100^{1/4}\approx3.2\) at the same time. With unchanged steps, the truncation error stays where it was.

## Worked example

The molecule is a free linear O–Si–O unit, not the solid, treated with restricted Hartree-Fock in the 6-31G basis at its equilibrium bond length for this level, \(R=2.947\) bohr. Electron correlation, polarization and diffuse basis functions, vibrational averaging and the frequency of the light are left out. The many digits below compare numerical methods within this model; they are not an accuracy claim for the real molecule. The basis matters a great deal. With aug-cc-pVDZ the bond length is about 2.85 bohr, \(\partial\alpha_{zz}/\partial u\) about 15.7 and \(\partial\alpha_{xx}/\partial u\) about 4.6 bohr\(^2\), against 16.76 and 3.67 below. The derivative \(\gamma'\) is about 2200 instead of 258 a.u. At equal noise this lowers the best field by a factor of about 0.6 and raises the best error about threefold, so the step sizes found here should not be carried over to a basis with diffuse functions.

Let \(u\) be the displacement of one oxygen along the axis \(z\), away from silicon. Linear-response polarizabilities, differentiated along \(u\), gave \(\partial\alpha_{zz}/\partial u=16.7609\) and \(\partial\alpha_{xx}/\partial u=3.6731\) bohr\(^2\). Tightly converged forces, differentiated twice in the field, gave 16.7608 and 3.6731. In the symmetric stretch both oxygens move outwards and contribute equally, so \(d\alpha_{zz}/dR=2\times16.761=33.52\) bohr\(^2\), or 9.39 Å\(^2\).

The higher derivatives were estimated as \(\gamma'=257.6\) and \(\alpha'''=15.21\) a.u. These are themselves finite differences, with steps of 0.006 a.u. and 0.02 bohr, and carry step errors of the order of 1%, which hardly affect the optimal steps. Forty runs, each started from the converged orbitals with random changes of standard deviation 0.01 added to the coefficients and stopped at a residual of \(10^{-6}\) hartree, gave \(\sigma_f=5.27\times10^{-7}\) hartree/bohr and \(\sigma_\mu=3.34\times10^{-6}\) e bohr. The threshold is thus not itself the noise in either quantity.

For the force route,

\[
E_*=\left(\frac{12\times2.449\times5.27\times10^{-7}}{257.6}\right)^{1/4}=0.0157\ \text{a.u.},
\]

\[
\text{rms error}=\left(\frac{5.27\times10^{-7}\times257.6}{2.449}\right)^{1/2}=0.0074\ \text{bohr}^2 .
\]

Twenty noisy evaluations at each field gave these rms errors, relative to the linear-response value:

| Field / \(E_*\) | Predicted (bohr\(^2\)) | Sampled (bohr\(^2\)) |
|---|---|---|
| 0.5 | 0.0211 | 0.0206 |
| 1 | 0.0074 | 0.0103 |
| 2 | 0.0211 | 0.0224 |

This answers the opening question: noise dominates at the half field and truncation at the double field, where the tightly converged truncation error is 0.0222 bohr\(^2\), 5% above the leading term. At the optimum the sampled error is 39% above the prediction. A larger set of about a hundred evaluations with new random starts gave 0.0073 bohr\(^2\), in line with the prediction. The excess is thus not systematic, although fewer than 1% of twenty-evaluation sets are that far off. Each row rests on only twenty evaluations, all rows share the same twenty zero-field runs, and the noise is that of one particular self-consistency solver, so the sampled figures are rough and the excess should not be read as a general failure of the formula. The prediction assumes that the noise measured at zero field applies unchanged at every field and that any offset is common to all runs; this holds only roughly (in the larger set the force noise at zero field and at \(\pm E_*\) ranged from \(4.5\times10^{-7}\) to \(6.1\times10^{-7}\) hartree/bohr), so the predicted error is an estimate, not a bound.

For the dipole route, \(A=15.205/6=2.534\), \(B=257.6/6=42.93\) and \(\sqrt{AB}=10.43\). Then

\[
t=\tfrac12\left(3.34\times10^{-6}\times10.43\right)^{1/2}=2.95\times10^{-3}\ \text{bohr}^2,
\]

so \(h_*=\sqrt{t/A}=0.034\) bohr and \(E_*=\sqrt{t/B}=0.0083\) a.u. The predicted rms error is \((2\times3.34\times10^{-6}\times10.43)^{1/2}=0.0083\) bohr\(^2\); the sampled one was 0.00675. For this tensor element at this threshold the two routes have comparable accuracy, between 0.04% and 0.06% of the value 16.76 bohr\(^2\), so here the number of runs is the stronger reason to choose between them. For another molecule or element the two error formulas must be compared afresh.

## The restart trap

Starting each field run from the zero-field orbitals saves iterations, but it can make the errors depend on the field. In an orthonormal basis, the initial residual is the commutator of \(\mathcal F\) and \(D\). It vanishes at zero field, so with the field on it equals the commutator of \(\mathbf E\cdot\mathbf r\) with \(D\), which is proportional to \(E\). If it is already below the threshold, a program that tests the residual before updating the orbitals, like the one used here, stops at once and \(D\) never changes. A program that updates first may instead return an unconverged response, which is also wrong but not zero; a single update gives 21.7 instead of 16.76 bohr\(^2\) in the example. The rest of this section treats the first case.

With \(D\) frozen, \(h'\), the nuclear field term and \(Q=\tfrac12D\mathcal FD\) are each constant or linear in \(E\). So is the force, and its second difference is zero. The dipole does not respond either, so the dipole route also gives zero. The example shows this at a field of \(10^{-5}\) a.u. and a threshold of \(10^{-4}\) hartree: the force route returned \(-0.0001\) instead of 16.76 bohr\(^2\). Such a result is very reproducible, so repeating the run does not expose it. Tightening the threshold does, but only once it lies below the starting residual, so that the orbitals are updated. At so weak a field the new value may still be far off, because the remaining noise is divided by \(E^2\); a larger field is then needed as well.

## Choosing the setting

1. **Measure the noise.** At zero field and the working threshold, repeat the calculation from several different starting orbitals. The standard deviations of the force and dipole estimate \(\sigma_f\) and \(\sigma_\mu\). The estimate can depend on how far the starting orbitals differ, so treat it as an order of magnitude; the fourth root in the step formulas makes that tolerable.

2. **Estimate the curvature.** With tight convergence, evaluate the force route at \(E\) and \(2E\). The leading errors are \(\gamma'E^2/12\) and \(\gamma'E^2/3\), so
\[
\gamma'\approx\frac{4\,[P_f(2E)-P_f(E)]}{E^2}.
\]
For the dipole route, do the same with displacements \(h\) and \(2h\) at fixed field. The errors \(\alpha'''h^2/6\) and \(4\alpha'''h^2/6\) give \(\alpha'''\approx2[P_\mu(2h,E)-P_\mu(h,E)]/h^2\).

3. **Set the steps** from the formulas above. If one field must serve many atoms and diagonal elements, use the largest \(\sigma_f\) and the largest \(|\gamma'|\). The predicted error is then an upper estimate for each of them, within the leading-order model.

4. **Check the starting residual.** In each field run it should be far above the threshold. If it is not, tighten the threshold.

5. **Remove the leading error if more accuracy is needed.** The combination \([4P_f(E)-P_f(2E)]/3\) cancels the \(\gamma'E^2\) term, since \(4/12-1/3=0\). Its weights on the five forces are \((-1,16,-30,16,-1)/12\), so its noise is \(\sqrt{1414}\,\sigma_f/(12E^2)=3.13\,\sigma_f/E^2\), 28% above that of \(P_f(E)\) at the same field. At \(E_*\), however, truncation raises the total rms error of \(P_f\) to \(\sqrt{12}\,\sigma_f/E_*^2=3.46\,\sigma_f/E_*^2\). If the higher-order terms are negligible, the combination is therefore about 10% better there. It gains more at a moderately larger field, or with a tighter threshold at the same field; well below \(E_*\) it only adds noise. The force-route reference values above were obtained this way, at \(E=0.006\) a.u. with tight convergence.

A rotation provides a further check for a linear symmetric molecule. Turning it by a small angle \(\theta\) moves the oxygens sideways by \(\pm R\theta\) and creates \(\alpha_{xz}=\theta(\alpha_{zz}-\alpha_{xx})\). By inversion symmetry the two oxygens contribute equally, so \(2R\,\partial\alpha_{xz}/\partial x_O=\alpha_{zz}-\alpha_{xx}\). Here \((36.290-13.568)/(2\times2.9469)=3.855\) bohr\(^2\), and the force route with diagonal fields gave 3.855 bohr\(^2\). The numerical check tests this identity, the equivalence of the two routes and the step-size formulas.

## Computed results

```
SiO2 molecule, RHF/6-31G; basis functions: 31
bond length R = 2.9469 bohr = 1.5594 angstrom
energy = -438.468231 hartree
residual force on O = -8.39e-06 hartree/bohr
force in test field (0.01,0,0.02) a.u.: formula -0.00403427, energy difference -0.00403431 hartree/bohr
alpha_zz = 36.2901, alpha_xx = 13.5679 bohr^3
steps for reference: displacement 0.02 bohr, field 0.006 a.u.
Raman tensor of one O (bohr^2): polarizability route, force route
  d alpha_zz/dz: 16.76086, 16.76084
  d alpha_xx/dz: 3.67310, 3.67309
  d alpha_xz/dx: 3.85528, 3.85529
  d alpha_xz/dx from rotation identity: 3.85528
symmetric stretch d alpha/dR: zz 33.5217, xx 7.3462 bohr^2
  the same: zz 9.3870, xx 2.0571 angstrom^2
gamma' from forces 257.6, from dipoles 257.9 a.u.
alpha''' = 15.2053 a.u.
truncation tests at field 0.012 a.u., displacement 0.1 bohr (bohr^2): actual, leading law
  force stencil: 0.00307, 0.00309
  displacement only: 0.02415, 0.02534
  dipole four-point stencil: 0.02944, 0.03153
halving the orbital error divides force error by 1.972, energy error by 4.000
SCF threshold 1e-06 hartree; sigma_f = 5.268e-07 hartree/bohr, sigma_mu = 3.341e-06 e bohr
samples: 40 for sigma, 20 per stencil test
force route: optimal field 0.01566 a.u., predicted rms error 0.00744 bohr^2
  scale, field (a.u.), predicted rms, sampled rms (bohr^2)
  0.5  0.00783  0.02109  0.02059
  1.0  0.01566  0.00744  0.01031
  2.0  0.03132  0.02109  0.02241
dipole route: optimal displacement 0.03413 bohr, field 0.00829 a.u.
  safe predicted rms 0.00835, sampled rms 0.00675 bohr^2
  noise part: predicted 0.00590, sampled 0.00453 bohr^2
restart trap: field 1e-05 a.u., threshold 1e-04 hartree gives -0.0001 bohr^2
```
